# Capacitance of a double Schottky barrier pinned on its forward side: a numerical check

```python
# Result under test, for a double Schottky barrier between two equal n-type grains:
#   (1/C - 1/(2 C0))^2 = 2 (phi + V - kT/e) / (e eps N)
# C: capacitance per area at bias V, C0: its zero-bias value, phi: barrier (volts),
# N: donor density, eps: permittivity. The forward barrier is pinned in the dc state;
# the trapped interface charge is frozen during the small test signal.
# The capacitance is found from a numerical solution of the nonlinear Poisson
# equation, and then compared with the derived formulas. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, kB, hbar = const.e, const.k, const.hbar
eps_r, N, phi, T = 8.5, 1e23, 0.6, 300.0
mass_ratio, gap_rough, cross_section = 0.28, 3.3, 1e-19   # rough; eV, m^2
eps = eps_r * const.epsilon_0
mass = mass_ratio * const.m_e
VT = kB * T / e
slope_formula = 2 / (e * eps * N)

# Grid through both grains; node 'mid' is the boundary plane.
h, half = 0.25e-9, 1400
mid, n_nodes = half, 2 * half + 1
x = (np.arange(n_nodes) - mid) * h
k_charge = e * N * h**2 / eps


def electrons(b, V, vt):
    """Electron density over N; b is the band-edge shift in volts."""
    shift = np.where(x > 0, V, 0.0)
    ne = np.exp(np.minimum(-(b + shift) / vt, 300))
    ne[mid] = 0.5 * (np.exp(-b[mid] / vt) + np.exp(-(b[mid] + V) / vt))
    return ne


def poisson(V, vt, barrier=None, sheet=None, start=None):
    """Newton solution with either the barrier or the sheet charge given."""
    if start is None:
        wl = np.sqrt(2 * eps * barrier / (e * N))
        wr = np.sqrt(2 * eps * (barrier + V) / (e * N))
        left = barrier * np.maximum(1 + x / wl, 0)**2
        right = (barrier + V) * np.maximum(1 - x / wr, 0)**2 - V
        b = np.where(x <= 0, left, right)
    else:
        b = start.copy()
    for _ in range(300):
        ne = electrons(b, V, vt)
        res = np.zeros(n_nodes)
        res[1:-1] = b[2:] - 2 * b[1:-1] + b[:-2] - k_charge * (1 - ne[1:-1])
        band = np.ones((3, n_nodes))
        band[1] = -2 - k_charge * ne / vt
        res[0], res[-1] = b[0], b[-1] + V
        band[1, 0] = band[1, -1] = 1
        band[0, 1] = band[2, -2] = 0
        if sheet is None:
            res[mid] = b[mid] - barrier
            band[1, mid] = 1
            band[0, mid + 1] = band[2, mid - 1] = 0
        else:
            res[mid] += sheet
        step = solve_banded((1, 1), band, -res)
        b += step
        if np.max(np.abs(step)) < 1e-9:
            return b
    raise RuntimeError("Poisson iteration did not converge")


def sheet_of(b, V, vt):
    """Trapped sheet charge, scaled by h/eps, that supports the solution b."""
    ne = electrons(b, V, vt)
    return k_charge * (1 - ne[mid]) - (b[mid + 1] - 2 * b[mid] + b[mid - 1])


def right_charge(b, V, vt):
    rho = 1 - electrons(b, V, vt)
    return e * N * h * (rho[mid + 1:].sum() + 0.5 * rho[mid])


dV = 0.005


def cap_frozen(V, vt, sheet, start):
    q = [right_charge(poisson(V + d, vt, sheet=sheet, start=start), V + d, vt)
         for d in (-dV, dV)]
    return (q[1] - q[0]) / (2 * dV)


def cap_pinned_dc(V, vt=VT):
    b = poisson(V, vt, barrier=phi)
    return cap_frozen(V, vt, sheet_of(b, V, vt), b)


def length(barrier, vt=VT):
    """eps divided by the capacitance of one side, free-carrier tail included."""
    return np.sqrt(2 * eps * (barrier - vt) / (e * N))


# Main test: straight line, slope, intercept and the capacitances themselves.
bias = np.linspace(0, 2, 9)
C = np.array([cap_pinned_dc(V) for V in bias])
C0 = C[0]
y = (1 / C - 1 / (2 * C0))**2
fit = np.polyfit(bias, y, 1)
line_error = np.max(np.abs(np.polyval(fit, bias) - y)) / y[-1]
phi_fit = fit[1] / fit[0] + VT
N_fit = 2 / (e * eps * fit[0])
assert abs(fit[0] / slope_formula - 1) < 2e-3
assert abs(phi_fit - phi) < 2e-3
assert line_error < 1e-3
assert np.allclose(C, eps / (length(phi) + length(phi + bias)), rtol=2e-3)

# The slope must not depend on temperature when the barrier is kept.
vt_hot = kB * 400 / e
C_hot = np.array([cap_pinned_dc(V, vt_hot) for V in bias[::2]])
fit_hot = np.polyfit(bias[::2], (1 / C_hot - 1 / (2 * C_hot[0]))**2, 1)
assert abs(fit_hot[0] / slope_formula - 1) < 2e-3

# Trapped charge fixed also in dc: the capacitance should not change with bias.
b_zero = poisson(0.0, VT, barrier=phi)
sheet_zero = sheet_of(b_zero, 0.0, VT)
guess = poisson(1.0, VT, barrier=0.2)
b_fixed = poisson(1.0, VT, sheet=sheet_zero, start=guess)
C_fixed = cap_frozen(1.0, VT, sheet_zero, b_fixed)
assert abs(C_fixed / C0 - 1) < 3e-3
assert b_fixed[mid] < 0.5 * phi

# Trapped charge following the signal: stored charge of the reverse side only.
q_follow = [right_charge(poisson(1 + d, VT, barrier=phi), 1 + d, VT)
            for d in (-dV, dV)]
C_follow = (q_follow[1] - q_follow[0]) / (2 * dV)
C_one = cap_pinned_dc(1.0)
assert abs(C_follow * length(phi + 1) / eps - 1) < 2e-3
assert C_follow > 1.2 * C_one

# The ordinary 1/C^2 plot: local slope too large by a factor of 1 + s_left/s_right.
local = (cap_pinned_dc(1.1)**-2 - cap_pinned_dc(0.9)**-2) / 0.2
excess = local / slope_formula
assert abs(excess / (1 + length(phi) / length(phi + 1)) - 1) < 5e-3
N_ordinary = 2 / (e * eps * np.polyfit(bias, C**-2, 1)[0])

# Field-assisted emission from interface states through a triangular barrier.
# WKB is used beyond its safe range here: the gains come out roughly twice too high,
# while their ratio, which sets the shift of the filling level, is less affected.
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
depth = phi + VT * np.log(Nc / N)


def wkb_factor(field):
    return 4 * np.sqrt(2 * mass * e) / (3 * hbar * field)


def emission_gain(field):
    z = np.linspace(0, depth, 4001)
    f = np.exp(z / VT - wkb_factor(field) * z**1.5) / VT
    return 1 + np.sum((f[1:] + f[:-1]) / 2) * (z[1] - z[0])


def field_at(barrier):
    return e * N * length(barrier) / eps


F_test, z_test = 3e7, 0.3
action = quad(lambda t: 2 * np.sqrt(2 * mass * e * z_test * (1 - t)) / hbar
              * z_test / F_test, 0, 1)[0]
assert abs(action / (wkb_factor(F_test) * z_test**1.5) - 1) < 1e-6


def balance_shift(V, gain_l, gain_r):
    """Fall of the interface filling level when both grains exchange electrons."""
    return VT * np.log((gain_l + gain_r) / (gain_l + gain_r * np.exp(-V / VT)))


def filled(V, barrier, gain_l, gain_r):
    """Filled states per unit density of states, summed level by level."""
    d = np.linspace(0, 2, 20001)
    capture = N * (gain_l * np.exp(-barrier / VT)
                   + gain_r * np.exp(-(barrier + V) / VT))
    f = capture / (capture + (gain_l + gain_r) * Nc * np.exp(-d / VT))
    return np.sum((f[1:] + f[:-1]) / 2) * (d[1] - d[0])


extra = filled(0.05, 0.58, 1.2, 2.5) - filled(0.0, phi, 1.2, 1.2)
assert abs(extra - (phi - 0.58 - balance_shift(0.05, 1.2, 2.5))) < 1e-6


def forward_barrier(V, states):
    """Steady forward barrier for a finite density of states (per m^2 and eV)."""
    def mismatch(p):
        gl, gr = emission_gain(field_at(p)), emission_gain(field_at(p + V))
        needed = N * (length(p) + length(p + V) - 2 * length(phi))
        return needed / states - (phi - p - balance_shift(V, gl, gr))
    return brentq(mismatch, 0.1, phi + 0.1)


V_fit = np.linspace(0.5, 2, 7)
inv_C0 = 2 * length(phi) / eps


def apparent_N(inv_C, inv_zero):
    s = np.polyfit(V_fit, (inv_C - inv_zero / 2)**2, 1)[0]
    return 2 / (e * eps * s)


leaky = {}
for states in (1e17, 1e18):
    p = np.array([forward_barrier(V, states) for V in V_fit])
    leaky[states] = (phi - p[-1],
                     apparent_N((length(p) + length(p + V_fit)) / eps, inv_C0))
assert leaky[1e17][1] > leaky[1e18][1] > N
assert leaky[1e17][0] > leaky[1e18][0] > 0

# Patches of different barrier height in parallel, Gaussian spread.
spread = 0.05
nodes, weights = np.polynomial.hermite_e.hermegauss(15)
weights = weights / weights.sum()
patch = phi + spread * nodes


def cap_patches(V):
    return np.sum(weights * eps / (length(patch) + length(patch + V)))


N_patches = apparent_N(np.array([1 / cap_patches(V) for V in V_fit]),
                       1 / cap_patches(0.0))

# Trap filling rate and a bound on the trap response to a 1 MHz signal, both for
# the full barrier phi without tunnelling; a lower barrier or tunnelling raises them.
speed = np.sqrt(8 * kB * T / (np.pi * mass))
rate = cross_section * speed * N * np.exp(-phi / VT)
C_sides = eps / length(phi) + eps / length(phi + 2)
trap_bound = e * 1e18 * rate * (depth / VT) / (2 * np.pi * 1e6 * C_sides)
assert trap_bound < 0.01
assert phi + 2 < gap_rough

w0 = np.sqrt(2 * eps * phi / (e * N))
w2 = np.sqrt(2 * eps * (phi + 2) / (e * N))
nF, sq = 1e5, 1e-4      # F/m^2 to nF/cm^2; (m^2/F)^2 to (cm^2/uF)^2
print(f"relative permittivity (rough input): {eps_r}")
print(f"donor density N (rough input): {N*1e-6:.2e} cm^-3")
print(f"barrier phi (rough input): {phi:.2f} V; temperature {T:.0f} K")
print(f"thermal voltage kT/e: {VT*1e3:.2f} mV")
print(f"depletion width, each side at V=0: {w0*1e9:.1f} nm")
print(f"depletion width, reverse side at V=2 V: {w2*1e9:.1f} nm")
print(f"C0, full-depletion formula: {eps/(2*w0)*nF:.2f} nF/cm^2")
print(f"C0, Poisson solution: {C0*nF:.2f} nF/cm^2")
print(f"1/(2 C0), Poisson solution: {1/(2*C0)*1e-2:.3f} cm^2/uF")
print("Poisson data: V (V), C (nF/cm^2), (1/C-1/(2C0))^2 ((cm^2/uF)^2)")
for i in range(0, 9, 2):
    print(f"  {bias[i]:.1f}  {C[i]*nF:.2f}  {y[i]*sq:.2f}")
print(f"slope 2/(e eps N): {slope_formula*sq:.2f} (cm^2/uF)^2/V")
print(f"slope fitted to Poisson data: {fit[0]*sq:.2f} (cm^2/uF)^2/V")
print(f"slope fitted at 400 K: {fit_hot[0]*sq:.2f} (cm^2/uF)^2/V")
print(f"largest departure from line / y(2 V): {line_error:.1e}")
print(f"bias where fitted line reaches zero: {-fit[1]/fit[0]:.4f} V")
print(f"recovered N: {N_fit*1e-6:.4e} cm^-3")
print(f"recovered phi (kT/e added): {phi_fit:.4f} V")
print(f"N from ordinary 1/C^2 plot, 0-2 V: {N_ordinary*1e-6:.3e} cm^-3")
print(f"ordinary local slope / true slope at 1 V: {excess:.3f}")
print(f"C at 1 V, pinned in dc, frozen in ac: {C_one*nF:.2f} nF/cm^2")
print(f"C at 1 V, charge fixed in dc too: {C_fixed*nF:.2f} nF/cm^2")
print(f"forward barrier at 1 V in that case: {b_fixed[mid]:.3f} V")
print(f"dQ_reverse/dV at 1 V, charge follows: {C_follow*nF:.2f} nF/cm^2")
print("Neglected effects (estimates):")
print(f"kT ln2 / e: {VT*np.log(2)*1e3:.1f} mV")
print(f"effective mass (rough input): {mass_ratio} electron masses")
print(f"emission gain (WKB, overestimate), forward field at 0 V: {emission_gain(field_at(phi)):.2f}")
print(f"emission gain (WKB, overestimate), reverse field at 2 V: {emission_gain(field_at(phi+2)):.2f}")
for states, (drop, n_app) in leaky.items():
    print(f"interface states {states*1e-4:.0e} cm^-2 eV^-1:")
    print(f"  forward barrier drop at 2 V: {drop*1e3:.1f} mV")
    print(f"  error of N from 0.5-2 V fit: {(n_app/N-1)*100:.1f} %")
print(f"barrier spread {spread*1e3:.0f} mV rms: N error {(N_patches/N-1)*100:.2f} %")
print(f"capture cross-section (rough input): {cross_section*1e4:.0e} cm^2")
print(f"trap filling time 1/rate at barrier phi: {1/rate:.2g} s")
print(f"bound on trap share at 1 MHz (barrier phi, no tunnelling): {trap_bound:.1e}")
print(f"N / conduction-band density of states: {N/Nc:.3f}")
print(f"peak field at 2 V: {field_at(phi+2)*1e-8:.3f} MV/cm")
print(f"largest electron energy gain at 2 V: {phi+2:.2f} eV")
print(f"band gap (rough input): {gap_rough:.1f} eV")
print(f"mean donor spacing N^(-1/3): {N**(-1/3)*1e9:.1f} nm")
print("all tests passed")
```

Printed output:

```
relative permittivity (rough input): 8.5
donor density N (rough input): 1.00e+17 cm^-3
barrier phi (rough input): 0.60 V; temperature 300 K
thermal voltage kT/e: 25.85 mV
depletion width, each side at V=0: 75.1 nm
depletion width, reverse side at V=2 V: 156.3 nm
C0, full-depletion formula: 50.12 nF/cm^2
C0, Poisson solution: 51.24 nF/cm^2
1/(2 C0), Poisson solution: 9.759 cm^2/uF
Poisson data: V (V), C (nF/cm^2), (1/C-1/(2C0))^2 ((cm^2/uF)^2)
  0.0  51.24  95.23
  0.5  43.28  178.16
  1.0  38.58  261.09
  1.5  35.33  344.03
  2.0  32.87  426.96
slope 2/(e eps N): 165.86 (cm^2/uF)^2/V
slope fitted to Poisson data: 165.86 (cm^2/uF)^2/V
slope fitted at 400 K: 165.86 (cm^2/uF)^2/V
largest departure from line / y(2 V): 3.5e-08
bias where fitted line reaches zero: -0.5741 V
recovered N: 1.0000e+17 cm^-3
recovered phi (kT/e added): 0.6000 V
N from ordinary 1/C^2 plot, 0-2 V: 6.132e+16 cm^-3
ordinary local slope / true slope at 1 V: 1.604
C at 1 V, pinned in dc, frozen in ac: 38.58 nF/cm^2
C at 1 V, charge fixed in dc too: 51.23 nF/cm^2
forward barrier at 1 V in that case: 0.209 V
dQ_reverse/dV at 1 V, charge follows: 61.89 nF/cm^2
Neglected effects (estimates):
kT ln2 / e: 17.9 mV
effective mass (rough input): 0.28 electron masses
emission gain (WKB, overestimate), forward field at 0 V: 3.26
emission gain (WKB, overestimate), reverse field at 2 V: 10.54
interface states 1e+13 cm^-2 eV^-1:
  forward barrier drop at 2 V: 109.6 mV
  error of N from 0.5-2 V fit: 18.8 %
interface states 1e+14 cm^-2 eV^-1:
  forward barrier drop at 2 V: 45.5 mV
  error of N from 0.5-2 V fit: 5.7 %
barrier spread 50 mV rms: N error -0.17 %
capture cross-section (rough input): 1e-15 cm^2
trap filling time 1/rate at barrier phi: 5.9 s
bound on trap share at 1 MHz (barrier phi, no tunnelling): 7.7e-05
N / conduction-band density of states: 0.027
peak field at 2 V: 0.331 MV/cm
largest electron energy gain at 2 V: 2.60 eV
band gap (rough input): 3.3 eV
mean donor spacing N^(-1/3): 21.5 nm
all tests passed
```
